# Does transistor hysteresis prove that the gate film is ferroelectric?

**Question**

I have an n-channel silicon transistor whose gate insulator is a hafnium-zirconium-oxide film on a thin SiO2 interlayer. I apply a positive gate pulse and read the threshold voltage $V_T$, then apply a negative pulse of the same height and read it again. The two thresholds differ clearly. I take this as proof that the film is ferroelectric: the pulse switches the polarization, and the polarization shifts the threshold. Is that sound? If electron traps could do the same, how would I tell the two apart?

**Answer**

It is not sound. A difference between the two thresholds shows that the stack remembers the pulse, but not what holds the memory. The sign of the difference tells you more, because electrons trapped from the channel shift $V_T$ the opposite way to switched polarization. Even the sign needs care, as the electrostatics shows.

**What stored charge and polarization do to the threshold**

Let $x$ run from the gate metal ($x=0$) through the film (thickness $t_f$, background permittivity $\varepsilon_f$) and the interlayer ($t_i$, $\varepsilon_i$) to the silicon surface at $L=t_f+t_i$. The switchable polarization $P$ counts as positive when it points toward the channel. The problem is taken as one-dimensional, with a small drain bias. With $D=\varepsilon E+P$, Gauss's law is $dD/dx=\rho$, where $\rho$ is the charge density in the insulator. Integrating from $x$ to the silicon surface gives

$$D(x)=D_s-\int_x^L\rho(x')\,dx'.$$

The surface displacement $D_s$ depends on the surface potential $\psi_s$ alone. I define threshold by a fixed value $\psi_s=\psi_T$, so $D_s$ has the same value $D_T$ at every reading.

Let $V_{fb}$ be the flat-band voltage without $P$ or $\rho$. The gate voltage beyond $V_{fb}$ is the surface potential plus the drop across the insulator, where $E=(D-P)/\varepsilon$:

$$V_T=V_{fb}+\psi_T+\int_0^L\frac{D_T-P}{\varepsilon}\,dx-\int_0^L\frac{dx}{\varepsilon(x)}\int_x^L\rho(x')\,dx'.$$

In the last term each charge at $x'$ is counted for all $x<x'$. Exchanging the order of integration therefore gives

$$V_T=V_{fb}+\psi_T+D_TA(L)-\int_0^L\frac{P}{\varepsilon}\,dx-\int_0^L\rho\,A\,dx,\qquad A(x)=\int_0^x\frac{dx'}{\varepsilon(x')}.$$

Now let $P$ be uniform in the film, and let $N_t$ electrons per area sit at the film/interlayer plane. Then $\rho=-qN_t\,\delta(x-t_f)$ and $A(t_f)=t_f/\varepsilon_f=1/C_f$. The first three terms do not change between readings, so

$$\Delta V_T=-\frac{\Delta P-q\,\Delta N_t}{C_f}.$$

Polarization toward the channel attracts electrons there and lowers $V_T$; trapped electrons repel them and raise it. For a 10 nm film of relative permittivity 30, $C_f=2.656\ \mu\mathrm{F/cm^2}$. A polarization of $2\ \mu\mathrm{C/cm^2}$ gives $-2/2.656=-0.753$ V. A density of $10^{13}\ \mathrm{cm^{-2}}$ electrons carries $1.602\ \mu\mathrm{C/cm^2}$ and gives $+0.603$ V. A direct numerical solution of Poisson's equation through insulator and silicon reproduces both shifts.

**Which way a positive pulse drives each of them**

A domain flips toward the channel when the film field $E_f$ exceeds its coercive field $E_c$, and back when $E_f<-E_c$. A positive pulse that makes $E_f$ large enough therefore raises $P$.

For traps that exchange electrons with the channel, let $\phi_t$ be the potential at the trap plane relative to the silicon bulk. The trap level lies at $E_0-q\phi_t$ relative to the channel Fermi level, so the steady filling $N_t(\phi_t)$ does not decrease with $\phi_t$. Since $\phi_t=\psi_s+D_st_i/\varepsilon_i$ increases with $\psi_s$, $D_s$ is an increasing function of $\phi_t$. In the film $D=D_s+qN_t$, hence

$$V_G-V_{fb}+\frac{P}{C_f}=\phi_t+\frac{D_s(\phi_t)+qN_t(\phi_t)}{C_f}.$$

The right side increases with $\phi_t$. A higher gate voltage, or a higher $P$, thus raises $\phi_t$ and fills traps. The potential of the trapped electrons weakens this response but cannot reverse it. The same pulse that lowers $V_T$ through $P$ raises it through $N_t$.

**The sign of the window**

Define the window as

$$W=V_T(\text{after }-)-V_T(\text{after }+)=\frac{\Delta P-q\,\Delta N_t}{C_f},$$

where $\Delta$ now means the value after the positive pulse minus that after the negative one, both taken at the reading. If a gate sweep leaves these two states at its ends, $W>0$ is a counterclockwise loop of drain current against gate voltage in an n-channel device, and $W<0$ a clockwise one. For a p-channel device with hole traps, reverse all charges and voltages: the $V_T$ shifts keep their directions for a given pulse sign, while the loop senses of $|I_D|$ against gate voltage are exchanged.

I computed four model devices under the same $\pm2.2$ V pulses. The interlayer is 1 nm of SiO2. The ferroelectric saturates at $10\ \mu\mathrm{C/cm^2}$ and has $E_c=0.80\pm0.15$ MV/cm. Channel-side traps, where present, number $10^{14}\ \mathrm{cm^{-2}}$. Traps reach steady state during the pulse and stay frozen during a fast read, which starts at the flat-band voltage of $-0.5$ V. At each coercive field, half of the domains start up and half down, and the pulses are repeated until the cycle settles.

- **Ferroelectric, no traps.** At the reading $P$ is $1.37$ and $-0.95\ \mu\mathrm{C/cm^2}$, so $W=2.32/2.656=+0.87$ V. These pulses switch only part of the film, so the size depends on the starting state: with all domains aligned at the start, the settled window is about $+0.6$ to $+0.7$ V. It also depends on where the read starts: about $+0.9$ V from 0 V, $+0.8$ V from $-1$ V and $+0.5$ V from $-1.5$ V.
- **Channel-side traps, no ferroelectric.** The trapped charge changes by $3.75\ \mu\mathrm{C/cm^2}$, so $W=-3.75/2.656=-1.41$ V.
- **Both.** Here $\Delta P=9.99+0.27=10.26$ and $q\Delta N_t=12.33\ \mu\mathrm{C/cm^2}$, so $W=-2.07/2.656=-0.78$ V.
- **Gate-side traps, no ferroelectric.** $W=+0.22$ V, as explained below.

The second device has the larger hysteresis of the first two and contains no ferroelectric. The third switches far more polarization than the first, yet its window is reversed.

The small $P$ of the trap-free device follows from Gauss's law. During the pulse $P=D_s+qN_t-\varepsilon_fE_f$. The SiO2 field of 9.5 MV/cm corresponds to $D_s\approx3.3\ \mu\mathrm{C/cm^2}$, and $E_f=0.65$ MV/cm to $\varepsilon_fE_f\approx1.7\ \mu\mathrm{C/cm^2}$. With $N_t=0$ this leaves $P\approx1.6\ \mu\mathrm{C/cm^2}$, of which some switches back before the reading. Trapped electrons supply the charge that a larger $P$ needs, so trapping assists switching while it hides its effect on $V_T$.

The two can also cancel. With the other settings held fixed, a trap density of $5.7\times10^{13}\ \mathrm{cm^{-2}}$ gives $\Delta P=q\Delta N_t=9.2\ \mu\mathrm{C/cm^2}$ and no window. The positive pulse fills these traps completely, and the balancing density depends on the starting state: with all domains starting toward the channel, the same density leaves about $+0.35$ V. Absence of hysteresis therefore does not prove absence of switching.

**Why a counterclockwise loop is not proof either**

Traps near the gate can exchange electrons with the gate metal instead. Their filling depends on their potential relative to the gate. For a trap plane at $x_t$ in a non-ferroelectric film, the gate lies above it by

$$u=\frac{x_t}{\varepsilon_f}(D_s+qN_t),$$

and $N_t$ does not increase with $u$. The rest of the gate voltage is

$$V_G-V_{fb}-u=\psi_s+D_s\left(\frac{t_i}{\varepsilon_i}+\frac{t_f-x_t}{\varepsilon_f}\right).$$

Suppose $N_t$ rose with $V_G$. Then $u$ would have to fall, hence $D_s$ and $\psi_s$ too, and both parts of $V_G$ would fall, a contradiction. So a positive pulse empties these traps or leaves them unchanged; emptying lowers $V_T$, as a ferroelectric does. In the fourth device $x_t=2$ nm, and the trapped charge after the positive pulse is lower by $2.94\ \mu\mathrm{C/cm^2}$. The lever arm is $x_t/t_f=0.2$, which gives $W=0.2\times2.94/2.656=+0.22$ V.

Mobile positive ions act in the same direction. A positive pulse drives them toward the channel, where $A(x)$ is larger. Moving $10^{13}\ \mathrm{cm^{-2}}$ singly charged ions from 1 to 9 nm from the gate shifts $V_T$ by $-0.48$ V.

**A more telling measurement**

Read $V_T$ at once after each pulse, then repeat with a delay long enough for channel-side traps to empty. In the device with both mechanisms, I let the traps reach their steady filling at $-0.5$ V before reading. With channel-side traps alone, both readings would then find the same trap filling, and $W$ would shrink to zero. Here the window instead changes from $-0.78$ to $+0.95$ V, so the delay uncovers a second memory of opposite sign.

Not all the polarization survives the delay. The threshold without $P$ or traps is 0.59 V, and the late reading after the positive pulse is $-0.26$ V. This corresponds to $P\approx0.85\times2.656\approx2.3\ \mu\mathrm{C/cm^2}$, down from almost 10. Once the electrons leave, the depolarizing field flips most of the excess back.

A return to positive $W$ still does not exclude ions or gate-side traps. If $W$ stays negative, the traps may simply not have emptied.

**How far the numbers apply to a real device**

The film thickness, permittivity and coercive field are roughly those of hafnium-zirconium-oxide transistors. The saturation polarization is at the low end, the pulses are lower than the several volts often used, and $10^{14}\ \mathrm{cm^{-2}}$ traps in one plane is a high density, chosen so that trapping can outweigh the polarization. The SiO2 field of the trap-free device is close to rough breakdown values of 10 MV/cm or somewhat more, so charge injection there is likely. The model also omits carrier degeneracy and confinement, which take roughly 0.3 V from its positive pulse. Including such estimates lowers its window from $+0.87$ V to roughly $+0.55$ to $+0.6$ V, and moves the device with both mechanisms from $-0.78$ V to roughly $-0.9$ to $-1.1$ V, depending on how the correction is applied. These corrections leave the signs unchanged. The reversed sign of the third device does not survive a larger polarization, however. It arises because $P$ saturates at $10\ \mu\mathrm{C/cm^2}$, below the $16\ \mu\mathrm{C/cm^2}$ the traps can hold. With a saturation of $20\ \mu\mathrm{C/cm^2}$ and all else unchanged, the window is about $+0.16$ V: strongly reduced by trapping, but positive.

The weakest assumption is that traps fill quickly and then stay frozen. For an attempt rate of $10^{13}\ \mathrm{s^{-1}}$ and a 3.1 eV barrier, a rough tunnelling time through 1 nm of SiO2 is between a few and a few tens of nanoseconds, depending on the mass assumed. The rate is uncertain, and $10^{10}\ \mathrm{s^{-1}}$ gives a few to a few tens of microseconds. This permits fast filling, but also fast emptying. Holding the electrons for 1 ms requires an additional barrier at 300 K of roughly 0.3 eV for the higher rate and 0.1 to 0.15 eV for the lower, for instance from relaxation of the lattice around the filled trap. Without it, the reading moves toward the late-read result, from $-0.78$ to as much as $+0.95$ V in this example. Pulse length and read delay therefore belong with any reported window.

For your device, a negative $W$ means that channel-side trapping, or something of the same sign, outweighs any switching. A positive $W$ means that channel-side trapping alone cannot be the cause; it is compatible with ferroelectric switching but does not establish it. The numerical output below gives the thresholds and charges of each case.

## Values computed for the example and the checks

```
film: 10 nm, eps_r 30; SiO2: 1 nm, eps_r 3.9
acceptors 3.0e+17 cm^-3, n_i 1e+10 cm^-3, T 300 K
flat band -0.5 V, pulses +-2.2 V, read starts at -0.5 V
saturation P 10 uC/cm2, E_c 0.80 +- 0.15 MV/cm
channel traps 1.0e+14 cm^-2, 1.0 to 1.5 eV
gate traps 5.0e+13 cm^-2 at 2 nm, -0.15 to 0.15 eV
film capacitance 2.656 uF/cm2
threshold surface potential 0.890 V, D_s 0.298 uC/cm2
V_T, no P, no traps: formula 0.5885 V, Poisson 0.5885 V
Poisson shift, P = +2 uC/cm2: -0.7529 V
Poisson shift, 1e+13 cm^-2 electrons, interlayer side: +0.6032 V
same electrons 2 nm from gate: +0.1206 V
same density of + ions moved 1 to 9 nm: -0.4825 V
[ferroelectric only] V_T after +: 0.073 V, after -: 0.946 V, window +0.873 V
  P at read after +/-: 1.37 / -0.95 uC/cm2
  trapped after +/-: 0.00e+00 / 0.00e+00 cm^-2
  trapped charge, + minus -: 0.00 uC/cm2 of electrons
[channel traps only] V_T after +: 2.002 V, after -: 0.588 V, window -1.414 V
  P at read after +/-: 0.00 / 0.00 uC/cm2
  trapped after +/-: 2.34e+13 / 0.00e+00 cm^-2
  trapped charge, + minus -: 3.75 uC/cm2 of electrons
[both] V_T after +: 1.468 V, after -: 0.690 V, window -0.778 V
  P at read after +/-: 9.99 / -0.27 uC/cm2
  trapped after +/-: 7.69e+13 / 0.00e+00 cm^-2
  trapped charge, + minus -: 12.33 uC/cm2 of electrons
[gate traps only] V_T after +: 0.598 V, after -: 0.819 V, window +0.221 V
  P at read after +/-: 0.00 / 0.00 uC/cm2
  trapped after +/-: 8.10e+11 / 1.91e+13 cm^-2
  trapped charge, + minus -: -2.94 uC/cm2 of electrons
[ferroelectric only] electrons at 0.509 V after +/-: 2.7e+12 / 6.2e+03 cm^-2
[channel traps only] electrons at 1.295 V after +/-: 2.5e+00 / 5.0e+12 cm^-2
[both, late read] V_T after +/-: -0.262 / 0.690 V, window +0.952 V
  still trapped after +: 3.9e+08 cm^-2
zero window at trap density 5.74e+13 cm^-2: window -0.1 mV
  there: P change 9.20, trapped charge change 9.20 uC/cm2
[ferroelectric only] pulse fields +/-: SiO2 9.5 / -8.5, film 0.65 / -0.64 MV/cm
  + pulse: degeneracy 0.084 V, confinement 0.234 V
  window with both pulses so reduced: +0.550 V
[channel traps only] pulse fields +/-: SiO2 1.3 / -6.5, film 1.58 / -0.85 MV/cm
  + pulse: degeneracy 0.004 V, confinement 0.063 V
  window with both pulses so reduced: -1.356 V
[both] pulse fields +/-: SiO2 3.4 / -7.0, film 1.32 / -0.80 MV/cm
  + pulse: degeneracy 0.019 V, confinement 0.117 V
  window with both pulses so reduced: -0.928 V
tunnelling: barrier 3.1 eV, mass 0.5 m_e, attempts 1e+13 /s: time 3.5e-08 s
barrier to hold electrons 1 ms: 0.27 eV at 300 K, 0.32 eV at 358 K
```
